# Errors of plain and Alfè density extrapolation in a one-dimensional model: verification in Python

```python
# Result under test. With n = n_at + delta, n_at = sum_I rho(x - R_I), coefficients c_k (sum 1),
# E[f] = sum_k c_k f(t - k dt) - f(t + dt): plain extrapolation has error E[n], Alfe's scheme
# (new n_at + extrapolated delta) has error E[delta]; exact if delta is zero or static, not exact
# for a translating bonded dimer. Model (hartree, bohr, fs): wells -3 sech^2(x - R_I), contact
# interaction g, restricted Hartree-Fock v = v_ext + K n, K = g/2. chi: independent-particle
# response. Norm: L2, unit bohr^-1/2. V: drift velocity, R(t): bond length, s: shift per step.
import numpy as np
from math import comb, factorial, pi, sqrt
from scipy.constants import physical_constants as pc
MEV = 1e3*pc['Hartree energy in eV'][0]
ANG = 1e10*pc['Bohr radius'][0]
N, L, g = 243, 36.0, 0.5
dx = L/N
x = (np.arange(N) - N//2)*dx
q = 2*pi*np.fft.fftfreq(N, dx)
T = np.fft.ifft(0.5*q[:, None]**2*np.fft.fft(np.eye(N), axis=0), axis=0).real
T = 0.5*(T + T.T)
norm = lambda f: sqrt(dx*np.sum(f**2))
shift = lambda f, s: np.fft.ifft(np.fft.fft(f)*np.exp(-1j*q*s)).real
deriv = lambda f, m: np.fft.ifft(np.fft.fft(f)*(1j*q)**m).real
wrap = lambda R: (x - R + L/2) % L - L/2
vext = lambda pos: sum(-3/np.cosh(wrap(R))**2 for R in pos)
force = lambda n, R: dx*np.sum(n*6*np.tanh(wrap(R))/np.cosh(wrap(R))**2)

def diag(pos, occ, n_in, K):
    f = np.zeros(N); f[:len(occ)] = occ
    eps, c = np.linalg.eigh(T + np.diag(vext(pos) + K*n_in))
    return eps, c, f, (c**2 @ f)/dx

def scf(pos, occ, n, K=g/2):
    for _ in range(30):
        eps, c, f, n_out = diag(pos, occ, n, K)
        chi = np.zeros((N, N))
        for i in range(len(occ)):
            a = np.arange(i + 1, N); a = a[f[a] != f[i]]
            P = c[:, [i]]*c[:, a]
            chi += (P*(2*(f[i] - f[a])/(eps[i] - eps[a]))) @ P.T/dx
        res = n_out - n
        n = n + np.linalg.solve(np.eye(N) - K*chi, res)
        if np.max(np.abs(res)) < 1e-9:
            co = c[:, :len(occ)]
            h = T + np.diag(vext(pos))
            E = np.sum(f[:len(occ)]*np.sum(co*(h @ co), axis=0)) + 0.5*K*dx*np.sum(n_out**2)
            return dict(n=n, eps=eps, chi=chi, E=E)
    raise AssertionError('SCF not converged')

def state(pos, occ, rho, guess=0.0):
    pos = np.array(pos, float)
    nat = sum(shift(rho, R) for R in pos)
    st = scf(pos, occ, nat + guess)
    st.update(pos=pos, nat=nat, d=st['n'] - nat)
    return st

def fit(seq):  # seq ordered t-2dt, t-dt, t, t+dt; normal equations by Cramer's rule
    Dm, D0, Dp = (seq[i + 1]['pos'] - seq[i]['pos'] for i in range(3))
    a11, a12, a22, b1, b2 = D0 @ D0, D0 @ Dm, Dm @ Dm, Dp @ D0, Dp @ Dm
    det = a11*a22 - a12**2
    al, be = (b1*a22 - b2*a12)/det, (a11*b2 - a12*b1)/det
    return al, be, np.max(np.abs(al*D0 + be*Dm - Dp))

coef = lambda al, be: (1 + al, be - al, -be)
POLY = {1: (1, 0, 0), 2: (2, -1, 0), 3: (3, -3, 1)}
def errors(seq, c):
    plain = sum(c[k]*seq[2 - k]['n'] for k in range(3))
    alfe = seq[3]['nat'] + sum(c[k]*seq[2 - k]['d'] for k in range(3))
    return plain - seq[3]['n'], alfe - seq[3]['n']

print(f'grid: N = {N}, L = {L} bohr, dx = {dx:.4f} bohr; g = {g} hartree bohr; norms in bohr^-1/2')
bare = scf([0.0], [2], np.zeros(N), K=0.0)['eps']
assert abs(bare[0] + 2) < 1e-8 and abs(bare[1] + 0.5) < 1e-8
at2, at3 = scf([0.0], [2], np.zeros(N)), scf([0.0], [2, 1], np.zeros(N))
rho2, rho3 = at2['n'], at3['n']
print(f'bare levels {bare[0]:.6f} {bare[1]:.6f} hartree; 2e atom level {at2["eps"][0]:.4f} hartree')
print(f'3e atom levels {at3["eps"][0]:.4f} {at3["eps"][1]:.4f} hartree')

# Gaussian atom in uniform motion: real-space sum against closed form
sig = 0.5; y = np.linspace(-8, 8, 16001); dy = y[1] - y[0]
gau = lambda z, w: np.exp(-z**2/(2*w*w))/(w*sqrt(2*pi))
for s in (0.5, 0.04):
    for p, c in POLY.items():
        num = sqrt(dy*np.sum((sum(c[k]*gau(y + (k + 1)*s, sig) for k in range(3)) - gau(y, sig))**2))
        closed = sqrt(sum((-1)**abs(m)*comb(2*p, p + m)*np.exp(-m*m*s*s/(4*sig**2))
                          for m in range(-p, p + 1))/(2*sig*sqrt(pi)))
        lead = s**p*sqrt(factorial(2*p)/(2**p*factorial(p))/(2*sig**2)**p/(2*sig*sqrt(pi)))
        assert abs(num/closed - 1) < 1e-6 and num <= lead
        if s < 0.1:
            assert num/lead > 0.99
            print(f'Gaussian sigma={sig}, s={s} bohr, p={p}: error {num:.5e}, leading {lead:.5e}')

# rigid closed-shell atoms
d6, d8 = (norm(state([-R/2, R/2], [2, 2], rho2)['d']) for R in (6.0, 8.0))
slope = np.log(d8/d6)/2
assert abs(slope + 2) < 0.03
print(f'closed shell |delta|: R=6 {d6:.3e}, R=8 {d8:.3e}; log slope {slope:.4f} 1/bohr')
jumps = [(-7.0, 7.0), (-6.6, 7.5), (-7.3, 7.2), (-6.9, 7.6)]
seq = [state(p, [2, 2], rho2) for p in jumps]
al, be, _ = fit(seq)
print('far dimer positions (bohr):', jumps)
print(f'far dimer fit: alpha = {al:.4f}, beta = {be:.4f}')
for name, c in (('p=3', POLY[3]), ('fit', coef(al, be))):
    ep, ea = map(norm, errors(seq, c))
    assert ea < 1e-8 and ep > 0.1
    print(f'far dimer {name}: plain {ep:.4f}, Alfe {ea:.1e}')
seq = [state([-9.0, -6.0, b], [2, 2, 2], rho2) for b in (8.0, 8.5, 8.2, 8.6)]
ep, ea = map(norm, errors(seq, POLY[3])); dn = norm(seq[0]['d'])
assert dn > 1e-3 and ea < 1e-8 and ep > 0.1
print('fixed pair at -9, -6 bohr; mover at 8.0, 8.5, 8.2, 8.6 bohr')
print(f'static |delta| {dn:.4f}: p=3 plain {ep:.4f}, Alfe {ea:.1e}')

# bonded dimer translated as a rigid body
occ, R0, s = [2, 2, 2], 4.0, 0.04
seq = [state([-R0/2 + j*s, R0/2 + j*s], occ, rho3) for j in range(4)]
n0, d0, e0 = seq[0]['n'], seq[0]['d'], seq[0]['eps']
print(f'dimer R={R0} bohr levels ' + ' '.join(f'{e:.4f}' for e in e0[:4]) + ' hartree')
print(f'|n| {norm(n0):.4f}, |delta| {norm(d0):.4f}; translation s = {s} bohr')
four = lambda f, p: sqrt(dx/N*np.sum(np.abs(np.fft.fft(f))**2*(2*np.sin(q*s/2))**(2*p)))
for p, c in POLY.items():
    ep, ea = map(norm, errors(seq, c))
    np_, dp_ = norm(deriv(n0, p)), norm(deriv(d0, p))
    assert abs(ep/four(n0, p) - 1) < 1e-4 and abs(ea/four(d0, p) - 1) < 1e-4
    assert ea > 1e-7 and abs((ea/ep)/(dp_/np_) - 1) < 0.01
    print(f'p={p}: plain {ep:.4e}, Alfe {ea:.4e}, ratio {ea/ep:.4f}')
    print(f'p={p}: |n^(p)| {np_:.4f}, |delta^(p)| {dp_:.4f} bohr^-(p+1/2), ratio {dp_/np_:.4f}')
Dm, D0, Dp = (seq[i + 1]['pos'] - seq[i]['pos'] for i in range(3))
assert abs((D0 @ D0)*(Dm @ Dm) - (D0 @ Dm)**2) < 1e-10*s**4
al, be = np.linalg.lstsq(np.column_stack([D0, Dm]), Dp, rcond=1e-8)[0]
ep, ea = map(norm, errors(seq, coef(al, be)))
lp, la = 1.5*s*s*norm(deriv(n0, 2)), 1.5*s*s*norm(deriv(d0, 2))
assert abs(ep/lp - 1) < 0.02 and abs(ea/la - 1) < 0.02
print(f'min-norm fit alpha {al:.3f} beta {be:.3f}: plain {ep:.4e}, Alfe {ea:.4e}')
print(f'  predicted 1.5 s^2 |f"|: plain {lp:.4e}, Alfe {la:.4e}')
bad = []
for st in seq:
    nat = sum(3*gau(wrap(R), 0.3) for R in st['pos'])
    bad.append(dict(n=st['n'], nat=nat, d=st['n'] - nat))
ep, ea = map(norm, errors(bad, POLY[3]))
assert ea > ep
print(f'sharp Gaussian reference (sigma 0.3 bohr), p=3: ratio Alfe/plain {ea/ep:.2f}')

# drift plus vibration
A, period, V, dt, K = 0.3, 40.0, 0.02, 1.0, g/2
w = 2*pi/period
Rd = lambda t, m=0: (R0 if m == 0 else 0) + A*w**m*np.cos(w*t + w*dt/2 + m*pi/2)
place = lambda t: [V*t - Rd(t)/2, V*t + Rd(t)/2]
print(f'trajectory: A {A} bohr, period {period} fs, omega {w:.5f} 1/fs, V {V} bohr/fs, dt {dt} fs')
traj, guess = {}, 0.0
for t in range(-2, 41):
    traj[t] = state(place(t), occ, rho3, guess); guess = traj[t]['d']
sq = {k: np.zeros(2) for k in (1, 2, 3, 'fit')}; work = np.zeros(2); emax = 0.0; tex = 5
for t in range(40):
    seq = [traj[t + j] for j in (-2, -1, 0, 1)]
    al, be, miss = fit(seq)
    bm, b0, bp = (Rd(t + j + 1) - Rd(t + j) for j in (-2, -1, 0))
    assert miss < 1e-9 and abs(al + be - 1) < 1e-6 and abs(al - (bp - bm)/(b0 - bm)) < 1e-6
    emax = max(emax, abs(al - 2))
    for k in sq:
        sq[k] += [norm(e)**2 for e in errors(seq, coef(al, be) if k == 'fit' else POLY[k])]
    new = seq[3]; vel = (V - Rd(t + 1, 1)/2, V + Rd(t + 1, 1)/2)
    for i, e in enumerate(errors(seq, POLY[3])):
        eps, _, f, n_out = diag(new['pos'], occ, new['n'] + e, K)
        dF = [force(n_out - new['n'], R) for R in new['pos']]
        work[i] += dt*np.dot(dF, vel)
        if t == tex:
            dE = f @ eps - 0.5*K*dx*np.sum((new['n'] + e)**2) - new['E']
            resp = K*new['chi'] @ e
            dE2, dF1 = 0.5*K*dx*(e @ resp - e @ e), force(resp, new['pos'][1])
            assert dE2 < 0 and abs(dE - dE2) < 0.01*abs(dE2) + 1e-12  # floor: eigenvalue round-off
            assert norm(n_out - new['n'] - resp) < 0.01*norm(resp)
            assert abs(dF[1] - dF1) < 0.02*abs(dF1) + 1e-9
            nm = ('plain', 'Alfe')[i]
            print(f't={t}->{t+1} fs {nm} p=3: |e| {norm(e):.4e}; alpha fit {al:.4f}')
            print(f'  Harris error {dE:.3e} hartree ({dE*MEV:.3e} meV), formula {dE2:.3e}')
            print(f'  force error B {dF[1]:.3e} Ha/bohr ({dF[1]*MEV/ANG:.3e} meV/A), formula {dF1:.3e}')
for k in sq:
    rp, ra = np.sqrt(sq[k]/40)
    assert ra < rp
    print(f'rms over period, scheme {k}: plain {rp:.4e}, Alfe {ra:.4e}, ratio {ra/rp:.4f}')
print(f'max |alpha - 2| over period {emax:.3f}')
print(f'work of force error per period, p=3: plain {work[0]*MEV:.3e} meV, Alfe {work[1]*MEV:.3e} meV')

# leading-order formulas from derivatives in x (spectral) and R (finite differences of SCF)
tm, h = tex - dt/2, 0.05
js = np.arange(-3, 4)
fam = [state([V*tm - (Rd(tm) + j*h)/2, V*tm + (Rd(tm) + j*h)/2], occ, rho3, guess) for j in js]
W = np.linalg.inv(np.vander(js.astype(float), increasing=True))
v, acc, jerk = Rd(tm, 1), Rd(tm, 2), Rd(tm, 3)
print(f'midpoint t {tm} fs: R {Rd(tm):.4f} bohr, dR/dt {v:.4e} bohr/fs')
print(f'  d2R/dt2 {acc:.4e} bohr/fs^2, d3R/dt3 {jerk:.4e} bohr/fs^3')
small = 0.1
fine = [state(place(tm + (j + 0.5)*small), occ, rho3, fam[3]['d']) for j in (-2, -1, 0, 1)]
al, be, _ = fit(fine)
assert abs((al - 2)/(small*jerk/acc) - 1) < 0.02
print(f'dt={small} fs: alpha - 2 = {al-2:.5f}, dt*jerk/acc = {small*jerk/acc:.5f}')
big = [traj[tex + j] for j in (-2, -1, 0, 1)]
for i, key in enumerate(('n', 'd')):
    F = np.array([st[key] for st in fam])
    f0, f1, f2, f3 = (factorial(m)*(W[m] @ F)/h**m for m in range(4))
    DfR = -V*deriv(f1, 1) + v*f2
    D2 = V*V*deriv(f0, 2) - 2*V*v*deriv(f1, 1) + v*v*f2
    D3 = -V**3*deriv(f0, 3) + 3*V*V*v*deriv(f1, 2) - 3*V*v*v*deriv(f2, 1) + v**3*f3
    poly, fitted = -(jerk*f1 + 3*acc*DfR + D3), -(3*acc*DfR + D3 - jerk/acc*D2)
    eb, es = errors(big, POLY[3])[i], errors(fine, POLY[3])[i]
    ef = errors(fine, coef(al, be))[i]
    assert norm(eb - dt**3*poly) < 0.03*norm(eb) and norm(es - small**3*poly) < 0.003*norm(es)
    assert norm(ef - small**3*fitted) < 0.05*norm(ef)  # correction is first order in dt
    nm = ('plain', 'Alfe')[i]
    print(f'{nm} p=3: dt={dt}: {norm(eb):.4e} (formula {dt**3*norm(poly):.4e}); dt={small}: {norm(es):.4e}')
    print(f'{nm} fit dt={small}: {norm(ef):.4e} (formula {small**3*norm(fitted):.4e})')
print('finished without a failed check')
```

Output:

```
grid: N = 243, L = 36.0 bohr, dx = 0.1481 bohr; g = 0.5 hartree bohr; norms in bohr^-1/2
bare levels -2.000000 -0.500000 hartree; 2e atom level -1.7535 hartree
3e atom levels -1.7131 -0.3576 hartree
Gaussian sigma=0.5, s=0.04 bohr, p=1: error 4.24731e-02, leading 4.24901e-02
Gaussian sigma=0.5, s=0.04 bohr, p=2: error 4.15762e-03, leading 4.16316e-03
Gaussian sigma=0.5, s=0.04 bohr, p=3: error 5.25131e-04, leading 5.26603e-04
closed shell |delta|: R=6 3.418e-04, R=8 6.266e-06; log slope -1.9995 1/bohr
far dimer positions (bohr): [(-7.0, 7.0), (-6.6, 7.5), (-7.3, 7.2), (-6.9, 7.6)]
far dimer fit: alpha = -0.1739, beta = 0.6957
far dimer p=3: plain 4.3239, Alfe 7.9e-11
far dimer fit: plain 0.4220, Alfe 1.6e-11
fixed pair at -9, -6 bohr; mover at 8.0, 8.5, 8.2, 8.6 bohr
static |delta| 0.1043: p=3 plain 2.5251, Alfe 7.0e-11
dimer R=4.0 bohr levels -1.7320 -1.7119 -0.4624 -0.2624 hartree
|n| 2.3992, |delta| 0.1729; translation s = 0.04 bohr
p=1: plain 7.8285e-02, Alfe 1.2195e-02, ratio 0.1558
p=1: |n^(p)| 1.9576, |delta^(p)| 0.3050 bohr^-(p+1/2), ratio 0.1558
p=2: plain 5.8907e-03, Alfe 1.3835e-03, ratio 0.2349
p=2: |n^(p)| 3.6851, |delta^(p)| 0.8662 bohr^-(p+1/2), ratio 0.2350
p=3: plain 6.2142e-04, Alfe 1.9812e-04, ratio 0.3188
p=3: |n^(p)| 9.7328, |delta^(p)| 3.1068 bohr^-(p+1/2), ratio 0.3192
min-norm fit alpha 0.500 beta 0.500: plain 8.8252e-03, Alfe 2.0705e-03
  predicted 1.5 s^2 |f"|: plain 8.8443e-03, Alfe 2.0788e-03
sharp Gaussian reference (sigma 0.3 bohr), p=3: ratio Alfe/plain 20.77
trajectory: A 0.3 bohr, period 40.0 fs, omega 0.15708 1/fs, V 0.02 bohr/fs, dt 1.0 fs
t=5->6 fs plain p=3: |e| 1.2301e-03; alpha fit 1.8541
  Harris error -2.141e-07 hartree (-5.826e-03 meV), formula -2.141e-07
  force error B 2.424e-04 Ha/bohr (1.246e+01 meV/A), formula 2.424e-04
t=5->6 fs Alfe p=3: |e| 1.9099e-04; alpha fit 1.8541
  Harris error -5.116e-09 hartree (-1.392e-04 meV), formula -5.116e-09
  force error B 1.181e-05 Ha/bohr (6.073e-01 meV/A), formula 1.181e-05
rms over period, scheme 1: plain 5.2439e-02, Alfe 7.3725e-03, ratio 0.1406
rms over period, scheme 2: plain 6.3891e-03, Alfe 9.9173e-04, ratio 0.1552
rms over period, scheme 3: plain 1.2007e-03, Alfe 2.2885e-04, ratio 0.1906
rms over period, scheme fit: plain 3.2332e-03, Alfe 7.0674e-04, ratio 0.2186
max |alpha - 2| over period 2.000
work of force error per period, p=3: plain -1.216e+01 meV, Alfe -1.464e-01 meV
midpoint t 4.5 fs: R 4.2121 bohr, dR/dt -3.3322e-02 bohr/fs
  d2R/dt2 -5.2341e-03 bohr/fs^2, d3R/dt3 8.2218e-04 bohr/fs^3
dt=0.1 fs: alpha - 2 = -0.01559, dt*jerk/acc = -0.01571
plain p=3: dt=1.0: 1.2301e-03 (formula 1.2381e-03); dt=0.1: 1.2380e-06
plain fit dt=0.1: 1.2224e-06 (formula 1.2321e-06)
Alfe p=3: dt=1.0: 1.9099e-04 (formula 1.9253e-04); dt=0.1: 1.9252e-07
Alfe fit dt=0.1: 2.4361e-07 (formula 2.4554e-07)
finished without a failed check
```
